# Gundlach oscillations and the phase between transmission maxima in thin oxides: a program that tests the result

```python
"""Gundlach oscillations of a biased oxide with an abrupt anode.
Result under test: T = T_smooth * M, and maxima of M are spaced by nearly pi in
the phase zeta = integral of k dx from the tunnel exit to the anode.
Energies in eV from the cathode Fermi level, lengths in nm, masses in m0.
PHI barrier, EF metal Fermi energy, D thickness, V bias in volts, F = V/D.
z = (exit-to-anode distance)/(Airy length); q = scaled anode wave number;
r = anode velocity / oxide velocity at the anode.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.signal import find_peaks
from scipy.special import airy, ai_zeros

PHI, EF, D = 3.5, 7.0, 6.0
M_OX, M_METAL = 0.4, 1.0
K2 = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # k^2 in nm^-2 per eV and m0


def airy_model(V, d=D, E=0.0, w=0.0, m_ox=M_OX, m_a=M_METAL):
    """Smooth transmission, modulation, z, q; w = parallel energy with m_ox."""
    F = V / d
    barrier = PHI - E + w
    ell = (K2 * m_ox * F) ** (-1 / 3)
    s0, z = barrier / (F * ell), (V - barrier) / (F * ell)
    e_c = EF + E - w * m_ox / M_METAL
    e_a = EF + E + V - w * m_ox / m_a
    p = ell * np.sqrt(K2 * M_METAL * e_c) * m_ox / M_METAL
    q = ell * np.sqrt(K2 * m_a * e_a) * m_ox / m_a
    _, _, bi, bip = airy(s0)
    ai, aip, _, _ = airy(-z)
    smooth = 4 / np.pi * p / (p**2 * bi**2 + bip**2)
    return smooth, q / (np.pi * (aip**2 + q**2 * ai**2)), z, q


def phase(V, d=D, m_ox=M_OX):
    return 2 / 3 * airy_model(V, d, m_ox=m_ox)[2] ** 1.5


def velocity_ratio(V, m_ox=M_OX, m_a=M_METAL):
    return np.sqrt((EF + V) * m_ox / ((V - PHI) * m_a))


def slice_transmission(U, mass, step, V):
    """Schroedinger equation in thin constant slices, from anode to cathode."""
    k_a = np.sqrt(K2 * M_METAL * (EF + V))
    k_c = np.sqrt(K2 * M_METAL * EF)
    psi = np.ones(U.shape[1], complex)
    chi = 1j * k_a / M_METAL * psi            # psi'/mass
    for u, m in zip(U[::-1], mass[::-1]):
        ksq = -K2 * m * u + 1e-12
        k = np.sqrt(ksq + 0j)
        c, s = np.cos(k * step), np.sin(k * step) / k
        psi, chi = psi * c - m * chi * s, chi * c + psi * ksq * s / m
    incoming = (psi + M_METAL * chi / (1j * k_c)) / 2
    return k_a / k_c / np.abs(incoming) ** 2


def maxima(x, y):
    i = find_peaks(y, prominence=0.02)[0]
    shift = 0.5 * (y[i - 1] - y[i + 1]) / (y[i - 1] - 2 * y[i] + y[i + 1])
    return x[i] + shift * (x[1] - x[0])


def current(V, d, kT):
    """Current density and its smooth part in A/cm2, parallel momentum kept."""
    F = (V / d)[:, None, None]
    width = F / (2 * np.sqrt(K2 * M_OX * PHI))
    ye, we = np.polynomial.legendre.leggauss(90 if kT > 0 else 40)
    yw, ww = np.polynomial.legendre.leggauss(40)
    top = 0.6 if kT > 0 else 0.0
    half_e, half_w = (top + 20 * width) / 2, 10 * width
    E = top - half_e + half_e * ye[None, :, None]
    w = half_w * (1 + yw[None, None, :])
    f = 1 / (1 + np.exp(E / kT)) if kT > 0 else 1.0
    smooth, mod, _, _ = airy_model(V[:, None, None], d, E, w)
    weight = f * half_e * half_w * we[None, :, None] * ww[None, None, :]
    unit = sc.e**3 * M_OX * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4
    return (unit * np.sum(weight * smooth * mod, axis=(1, 2)),
            unit * np.sum(weight * smooth, axis=(1, 2)))


def row(values, fmt):
    return ", ".join(format(v, fmt) for v in values)


# Bias sweep: slices against the factored Airy result
N = 3000
frac = (np.arange(N) + 0.5) / N
V = np.linspace(4.0, 6.6, 261)
U = PHI - V[None, :] * frac[:, None]
T = slice_transmission(U, np.full(N, M_OX), D / N, V)
smooth, mod, _, _ = airy_model(V)
err_T = np.max(np.abs(T / (smooth * mod) - 1))
assert err_T < 1e-3                           # second-order slice error
Vm = maxima(V, np.log(T / smooth))
assert len(Vm) == 3
zeta = phase(Vm)
for v, ph in zip(Vm, zeta):
    direct = quad(lambda x: np.sqrt(K2 * M_OX * max(v * x / D - PHI, 0)),
                  PHI * D / v, D)[0]
    assert abs(direct - ph) < 1e-5
zeros, zeros_prime = ai_zeros(4)[:2]
zeta_zero = 2 / 3 * (-zeros[:3]) ** 1.5
assert np.max(np.abs(zeta - zeta_zero)) < 0.004
assert np.max(np.abs(np.diff(zeta) - np.pi)) < 0.02
r_m = velocity_ratio(Vm)
sm_m, mod_m, _, _ = airy_model(Vm)
assert np.max(np.abs(mod_m / r_m - 1)) < 0.02

# Small displacement caused by the slow change of q
shifts = []
for v, a in zip(Vm, -zeros[:3]):
    best = minimize_scalar(lambda x: -airy_model(x)[1], method="bounded",
                           bounds=(v - 0.05, v + 0.05),
                           options={"xatol": 1e-10}).x
    lo, hi = airy_model(best - 1e-4), airy_model(best + 1e-4)
    slope = np.log(hi[3] / lo[3]) / (hi[2] - lo[2])
    predicted = slope / (2 * (airy_model(best)[3] ** 2 - a))
    found = airy_model(best)[2] - a
    assert abs(found / predicted - 1) < 0.05
    shifts.append(found)

# Phase average of the asymptotic modulation
angle = np.arange(400) * np.pi / 400
assert abs(np.mean(1.7 / (np.cos(angle)**2 + 1.7**2 * np.sin(angle)**2)) - 1) < 1e-9


# Raw maxima in a bias sweep: growth of the background against contrast
def background_growth(v):
    u = v / PHI
    return 4 / (np.sqrt(u - 1) * (u + 2))


g_m = background_growth(Vm)
dv = 1e-4
g_num = (np.log(airy_model(Vm + dv)[0] / airy_model(Vm - dv)[0])
         / (phase(Vm + dv) - phase(Vm - dv)))
assert np.max(np.abs(g_num / g_m - 1)) < 0.02
assert np.all(g_m > r_m - 1 / r_m) and np.all(np.diff(T) > 0)

# A case where raw maxima survive: oxide mass 1, thickness 12 nm
Vh = np.linspace(4.8, 6.0, 1201)
sh, mh, _, _ = airy_model(Vh, 12.0, m_ox=1.0)
Vraw = maxima(Vh, np.log(sh * mh))
assert len(Vraw) >= 3
rr, gg = velocity_ratio(Vraw, m_ox=1.0), background_growth(Vraw)
assert np.all(gg < rr - 1 / rr)
tangent = ((rr**2 - 1) - np.sqrt((rr**2 - 1)**2 - gg**2 * rr**2)) / (gg * rr**2)
raw_phase = phase(Vraw, 12.0, 1.0)
raw_offset = (raw_phase + np.pi / 4) % np.pi
assert np.max(np.abs(raw_offset - np.arctan(tangent))) < 0.02

# Constant field, thickness varied: the raw transmission has maxima
F0 = 0.9
dd = np.linspace(4.4, 6.9, 251)
Td = slice_transmission(PHI - F0 * dd[None, :] * frac[:, None],
                        np.full(N, M_OX), dd / N, F0 * dd)
dm = maxima(dd, np.log(Td))
zeta_d = phase(F0 * dm, dm)
assert len(dm) == 3 and np.max(np.abs(np.diff(zeta_d) - np.pi)) < 0.02

# Slow anode: maxima move to the zeros of Ai'; equal velocities: no oscillation
Vs = np.linspace(4.5, 6.2, 341)
slow = maxima(Vs, np.log(airy_model(Vs, m_a=10.0)[1]))
zeta_slow = phase(slow)
assert np.all(velocity_ratio(slow, m_a=10.0) < 1)
assert np.max(np.abs(zeta_slow - 2 / 3 * (-zeros_prime[1:3]) ** 1.5)) < 0.01
ratio = M_OX / M_METAL
V_equal = (PHI + ratio * EF) / (1 - ratio)
assert abs(airy_model(V_equal)[1] - 1) < 0.02

# Current at zero temperature and at 300 K
Vj = np.linspace(4.0, 6.6, 131)
J0, J0s = current(Vj, D, 0.0)
Vj0 = maxima(Vj, np.log(J0 / J0s))
assert len(Vj0) == 3
zeta_j = phase(Vj0)
offset_j = (zeta_j + np.pi / 4) % np.pi
offset_rule = np.arctan(np.sqrt((Vj0 - PHI) / PHI))
assert np.max(np.abs(offset_j - offset_rule)) < 0.2   # leading harmonic, few cycles
assert np.max(np.abs(np.diff(zeta_j) - np.pi)) < 0.25
W = Vj / D / (2 * np.sqrt(K2 * M_OX * PHI))
unit = sc.e**3 * M_OX * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * 1e-4
assert np.max(np.abs(J0s / (unit * W**2 * airy_model(Vj)[0]) - 1)) < 0.15
Vt = np.linspace(4.8, 5.8, 201)
Jt, Jts = current(Vt, 24.0, 0.0)
Vtm = maxima(Vt, np.log(Jt / Jts))
offset_t = (phase(Vtm, 24.0) + np.pi / 4) % np.pi
rule_t = np.arctan(np.sqrt((Vtm - PHI) / PHI))
assert len(Vtm) >= 3 and np.max(np.abs(offset_t - rule_t)) < 0.1
kT = sc.k * 300 / sc.e
J3, J3s = current(Vj, D, kT)
Vj3 = maxima(Vj, np.log(J3 / J3s))

# Graded anode: potential and mass change smoothly over 1 nm
grade = 1.0
x = frac * (D + grade)
ramp = np.sin(np.pi / 2 * np.clip((x - D) / grade, 0, 1)) ** 2
Ug = (PHI - V[None, :] * np.minimum(x, D)[:, None] / D
      - (PHI + EF) * ramp[:, None])
Tg = slice_transmission(Ug, M_OX + (M_METAL - M_OX) * ramp, (D + grade) / N, V)
late = V > 4.8


def contrast(y):
    return (y.max() - y.min()) / (y.max() + y.min())


c_sharp, c_graded = contrast((T / smooth)[late]), contrast((Tg / smooth)[late])
assert c_graded < 0.5 * c_sharp

# Image force from the nearest image in each electrode only, with rough
# optical permittivity 3 and a 0.1 nm cut-off
eps_opt, cut = 3.0, 0.1
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2 in eV nm (Gaussian)
Vi = np.linspace(3.8, 6.6, 141)
xi = frac * D
image = coulomb / (4 * eps_opt) * (1 / (xi + cut) + 1 / (D - xi + cut))
Ui = PHI - Vi[None, :] * frac[:, None] - image[:, None]
Ti = slice_transmission(Ui, np.full(N, M_OX), D / N, Vi)
decay = np.sum(np.sqrt(K2 * M_OX * np.maximum(Ui, 0)), axis=0) * D / N
phase_i = np.sum(np.sqrt(K2 * M_OX * np.maximum(-Ui, 0)), axis=0) * D / N
Vim = maxima(Vi, np.log(Ti) + 2 * decay)
zeta_i = np.interp(Vim, Vi, phase_i)

# Further neglected effects, sized at the second maximum
gap, mfp, monolayer, field_limit = 7.8, 2.0, 0.21, 10.0   # rough inputs
Ed = Vm[1] - PHI
decay_ratio = (quad(lambda e: np.sqrt(e * (1 - e / gap)), 0, PHI)[0]
               / quad(np.sqrt, 0, PHI)[0])
phase_ratio = (quad(lambda e: np.sqrt(e * (1 + e / gap)), 0, Ed)[0]
               / quad(np.sqrt, 0, Ed)[0])
length = D * (1 - PHI / Vm)
schottky = np.sqrt(coulomb * Vm[1] / D / eps_opt)

print(f"Inputs: barrier {PHI} eV, Fermi energy {EF} eV, thickness {D} nm")
print(f"Inputs: oxide mass {M_OX} m0, metal mass {M_METAL} m0")
print(f"Largest relative slice-Airy difference in T: {err_T:.1e}")
print("Normalized transmission maxima, bias (V):", row(Vm, ".3f"))
print("  field (MV/cm):", row(10 * Vm / D, ".2f"))
print("  exit-to-anode distance (nm):", row(length, ".3f"))
print("  Airy length (nm):", row((K2 * M_OX * Vm / D) ** (-1 / 3), ".4f"))
print("  z at maxima:", row(airy_model(Vm)[2], ".4f"))
print("  minus zeros of Ai:", row(-zeros[:3], ".4f"))
print("  displacement of z from slow q:", row(shifts, ".5f"))
print("  phase zeta (rad):", row(zeta, ".4f"))
print("  phase spacing (rad):", row(np.diff(zeta), ".4f"))
print("  phase spacing / pi:", row(np.diff(zeta) / np.pi, ".4f"))
print("  velocity ratio r:", row(r_m, ".3f"))
print("  modulation M:", row(mod_m, ".3f"))
print("  smooth transmission:", row(sm_m, ".2e"))
print("  full transmission:", row(sm_m * mod_m, ".2e"))
print("  background growth g (1/rad):", row(g_m, ".3f"))
print("  limit r - 1/r:", row(r_m - 1 / r_m, ".3f"))
print(f"Raw T maxima in bias sweep: {len(find_peaks(T)[0])}")
print("Oxide mass 1 m0, 12 nm: raw maxima (V):", row(Vraw, ".3f"))
print("  raw phase spacing / pi:", row(np.diff(raw_phase) / np.pi, ".4f"))
print("  displacement, found (rad):", row(raw_offset, ".3f"))
print("  displacement, formula (rad):", row(np.arctan(tangent), ".3f"))
print(f"Constant field {10 * F0:.1f} MV/cm, raw maxima (nm):", row(dm, ".3f"))
print("  phase spacing / pi:", row(np.diff(zeta_d) / np.pi, ".4f"))
print("Slow anode (10 m0), maxima phase / pi:", row(zeta_slow / np.pi, ".4f"))
print(f"Equal-velocity bias: {V_equal:.2f} V, {10 * V_equal / D:.1f} MV/cm")
print("Maxima of the ratio current / smooth part, 0 K (V):", row(Vj0, ".3f"))
print("  current density 0 K (A/cm2):", row(np.exp(np.interp(Vj0, Vj, np.log(J0))), ".2e"))
print("  ratio to smooth part:", row(np.interp(Vj0, Vj, J0 / J0s), ".3f"))
print("  phase spacing / pi:", row(np.diff(zeta_j) / np.pi, ".4f"))
print("  displacement, found (rad):", row(offset_j, ".3f"))
print("  displacement, leading harmonic (rad):", row(offset_rule, ".3f"))
print("Maxima of the ratio current / smooth part, 300 K (V):", row(Vj3, ".3f"))
print("  current density 300 K (A/cm2):", row(np.exp(np.interp(Vj3, Vj, np.log(J3))), ".2e"))
print("  ratio to smooth part:", row(np.interp(Vj3, Vj, J3 / J3s), ".3f"))
print("  phase spacing / pi:", row(np.diff(phase(Vj3)) / np.pi, ".4f"))
print(f"Contrast above 4.8 V: sharp {c_sharp:.3f}, graded {grade} nm {c_graded:.3f}")
print(f"Image force, nearest images only (permittivity {eps_opt}, cut-off {cut} nm), maxima (V):", row(Vim, ".3f"))
print("  phase spacing / pi with image force:", row(np.diff(zeta_i) / np.pi, ".4f"))
print(f"  Schottky lowering at second maximum: {schottky:.2f} eV")
print(f"Rough breakdown field: {field_limit:.0f} MV/cm; field / limit:",
      row(10 * Vm / D / field_limit, ".2f"))
print(f"Nonparabolic band, rough gap {gap} eV: decay exponent x {decay_ratio:.3f}")
print(f"  phase at second maximum x {phase_ratio:.3f}")
print(f"Rough mean free path {mfp} nm: coherent amplitude x", row(np.exp(-length / mfp), ".2f"))
print(f"Thickness step {monolayer} nm: phase change {zeta[1] * monolayer / D:.3f} rad")
print("no test failed")
```

Printed output:

```
Inputs: barrier 3.5 eV, Fermi energy 7.0 eV, thickness 6.0 nm
Inputs: oxide mass 0.4 m0, metal mass 1.0 m0
Largest relative slice-Airy difference in T: 1.1e-06
Normalized transmission maxima, bias (V): 4.363, 5.196, 6.029
  field (MV/cm): 7.27, 8.66, 10.05
  exit-to-anode distance (nm): 1.187, 1.958, 2.517
  Airy length (nm): 0.5078, 0.4791, 0.4560
  z at maxima: 2.3374, 4.0872, 5.5197
  minus zeros of Ai: 2.3381, 4.0879, 5.5206
  displacement of z from slow q: -0.00069, -0.00080, -0.00092
  phase zeta (rad): 2.3824, 5.5086, 8.6453
  phase spacing (rad): 3.1262, 3.1367
  phase spacing / pi: 0.9951, 0.9984
  velocity ratio r: 2.295, 1.696, 1.436
  modulation M: 2.271, 1.692, 1.434
  smooth transmission: 2.54e-17, 1.30e-14, 1.18e-12
  full transmission: 5.77e-17, 2.19e-14, 1.70e-12
  background growth g (1/rad): 2.481, 1.649, 1.264
  limit r - 1/r: 1.859, 1.106, 0.739
Raw T maxima in bias sweep: 0
Oxide mass 1 m0, 12 nm: raw maxima (V): 5.001, 5.263, 5.525, 5.789
  raw phase spacing / pi: 1.0023, 1.0020, 1.0018
  displacement, found (rad): 0.154, 0.161, 0.167, 0.173
  displacement, formula (rad): 0.149, 0.157, 0.164, 0.170
Constant field 9.0 MV/cm, raw maxima (nm): 4.995, 5.823, 6.501
  phase spacing / pi: 0.9955, 0.9988
Slow anode (10 m0), maxima phase / pi: 1.2430, 2.2459
Equal-velocity bias: 10.50 V, 17.5 MV/cm
Maxima of the ratio current / smooth part, 0 K (V): 4.474, 5.341, 6.210
  current density 0 K (A/cm2): 2.84e-09, 1.48e-06, 1.48e-04
  ratio to smooth part: 1.798, 1.387, 1.217
  phase spacing / pi: 1.0439, 1.0339
  displacement, found (rad): 0.427, 0.565, 0.671
  displacement, leading harmonic (rad): 0.485, 0.628, 0.722
Maxima of the ratio current / smooth part, 300 K (V): 4.438, 5.308, 6.179
  current density 300 K (A/cm2): 2.65e-09, 1.43e-06, 1.48e-04
  ratio to smooth part: 1.677, 1.331, 1.189
  phase spacing / pi: 1.0455, 1.0382
Contrast above 4.8 V: sharp 0.522, graded 1.0 nm 0.120
Image force, nearest images only (permittivity 3.0, cut-off 0.1 nm), maxima (V): 4.169, 5.034, 5.880
  phase spacing / pi with image force: 0.9872, 1.0000
  Schottky lowering at second maximum: 0.64 eV
Rough breakdown field: 10 MV/cm; field / limit: 0.73, 0.87, 1.00
Nonparabolic band, rough gap 7.8 eV: decay exponent x 0.852
  phase at second maximum x 1.063
Rough mean free path 2.0 nm: coherent amplitude x 0.55, 0.38, 0.28
Thickness step 0.21 nm: phase change 0.193 rad
no test failed
```
